# Hybrid spin–orbital relaxation and thickness reversal of emitted spin current: a numerical check

```python
"""Spin emission from a metal film with coupled spin and orbital diffusion.

Result under test: with cross diffusion neglected (neither accumulation's
gradient drives the other flux), a closed back face and an orbital-reflecting
magnet,
  q_S(d) = mu_open / (R + 1/y_S),
where mu_open and R contain two hybrid relaxation lengths. The emission
reverses exactly once with thickness d if
  -g_X h_L/(K_L h_S) > 1/lambda_L^2 + 1/(l_short l_long), otherwise never.

Symbols: index 0 = spin S, index 1 = orbital L.
  mu : accumulation, free energy per hbar divided by e (mV)
  q  : angular-momentum flux times e/hbar; q_i = -K_i dmu_i/dz + h_i
  K  : diffusion conductivities (S/cm);  h : Hall source currents
  G  : relaxation matrix [[g_S,-g_X],[-g_X,g_L]]; dq/dz = -G mu
  y  : interface conductances; q_i(d) = y_i mu_i(d)
Internal units: nm, mV, S/cm; a current of 1 S/cm*mV/nm is 0.01 MA/cm2,
and an interface conductance of 1 (S/cm)/nm is 1e7 S/cm2.
"""
import numpy as np
from scipy.constants import e, hbar
from scipy.optimize import brentq

N = 48
node = np.cos(np.pi * np.arange(N + 1) / N)
weight = np.ones(N + 1)
weight[[0, -1]] = 2.0
weight *= (-1.0) ** np.arange(N + 1)
difference = node[:, None] - node[None, :] + np.eye(N + 1)
D_CHEB = np.outer(weight, 1 / weight) / difference
np.fill_diagonal(D_CHEB, 0.0)
D_CHEB -= np.diag(D_CHEB.sum(axis=1))


def solve_film(d, K, G, h, y):
    """Direct collocation of the current and balance laws; no modes used."""
    n = N + 1
    z = d * (1 - node) / 2
    Dz = -2 * D_CHEB / d
    M = np.zeros((2 * n, 2 * n))
    rhs = np.zeros(2 * n)
    for i in range(2):
        rows = slice(i * n, (i + 1) * n)
        for j in range(2):
            M[rows, j * n:(j + 1) * n] = G[i, j] * np.eye(n)
        M[rows, rows] += Dz @ (-K[i] * Dz)
        for k in (0, N):
            M[i * n + k] = 0.0
            M[i * n + k, rows] = -K[i] * Dz[k]
            rhs[i * n + k] = -h[i]
        M[i * n + N, i * n + N] -= y[i]
    return z, np.linalg.solve(M, rhs).reshape(2, n)


def emitted_direct(d, K, G, h, y):
    return y[0] * solve_film(d, K, G, h, y)[1][0, -1]


def hybrid_modes(K, G):
    """Short and long length, their spin weights, and eigenvalue splitting."""
    a, b = G[0, 0] / K[0], G[1, 1] / K[1]
    x = -G[0, 1] / np.sqrt(K[0] * K[1])
    split = np.hypot(a - b, 2 * x)
    rate_1, rate_2 = (a + b + split) / 2, (a + b - split) / 2
    return (rate_1 ** -0.5, rate_2 ** -0.5,
            (rate_1 - b) / split, (b - rate_2) / split, split)


def emitted_formula(d, K, G, h, y_spin):
    l1, l2, c2, s2, split = hybrid_modes(K, G)
    t1, t2 = l1 * np.tanh(d / (2 * l1)), l2 * np.tanh(d / (2 * l2))
    mu_open = ((c2 * t1 + s2 * t2) * h[0] / K[0]
               - G[0, 1] * (t2 - t1) * h[1] / (K[0] * K[1] * split))
    R = (c2 * l1 / np.tanh(d / l1) + s2 * l2 / np.tanh(d / l2)) / K[0]
    return mu_open / (R + 1 / y_spin)


def thick_weight(K, G):
    """Orbital-to-spin source weight ratio in a thick film."""
    l1, l2 = hybrid_modes(K, G)[:2]
    return (-G[0, 1] / K[1]) / (G[1, 1] / K[1] + 1 / (l1 * l2))


def relaxation_matrix(K, lam_S, lam_L, x):
    gX = x * np.sqrt(K[0] * K[1])
    return np.array([[K[0] / lam_S ** 2, -gX], [-gX, K[1] / lam_L ** 2]])


# Example inputs: illustrative values, not a model of a particular metal
sigma = 5000.0
field = 0.2
hall = np.array([-100.0, 1000.0])
K = np.array([sigma / 4, 1250.0])
lam_S, lam_L, lam_X = 2.0, 5.0, 6.0
G = relaxation_matrix(K, lam_S, lam_L, 1 / lam_X ** 2)
gS, gL, gX = G[0, 0], G[1, 1], -G[0, 1]
h = hall * field
y = np.array([5000.0, 0.0])
l1, l2, c2, s2, split = hybrid_modes(K, G)

# Hybrid lengths against diagonalization of the first-order system
system = np.block([[np.zeros((2, 2)), -np.diag(1 / K)],
                   [-G, np.zeros((2, 2))]])
rates = np.sort(np.linalg.eigvals(system).real)
assert np.allclose(rates[2:], [1 / l2, 1 / l1], rtol=1e-9)
assert l1 < min(lam_S, lam_L) and l2 > max(lam_S, lam_L)

# Random films: emission formula, criterion, and number of reversals
rng = np.random.default_rng(7)
outcomes = []
worst_error = 0.0
while len(outcomes) < 40:
    Kr = rng.uniform(400, 2500, 2)
    ls, ll = rng.uniform(2, 6, 2)
    xr = rng.choice([-1, 1]) * rng.uniform(0.2, 0.8) / (ls * ll)
    Gr = relaxation_matrix(Kr, ls, ll, xr)
    hr = np.array([1.0, rng.choice([-1, 1]) * rng.uniform(1, 20)])
    yr = np.array([rng.uniform(100, 5000), 0.0])
    margin = 1 + thick_weight(Kr, Gr) * hr[1]
    if abs(margin) < 0.02:
        continue
    r1, r2 = hybrid_modes(Kr, Gr)[:2]
    thicknesses = np.geomspace(0.1 * r1, 14 * r2, 40)
    direct = np.array([emitted_direct(t, Kr, Gr, hr, yr)
                       for t in thicknesses])
    formula = np.array([emitted_formula(t, Kr, Gr, hr, yr[0])
                        for t in thicknesses])
    error = np.max(np.abs(direct - formula)) / np.max(np.abs(formula))
    worst_error = max(worst_error, error)
    reversals = np.count_nonzero(np.diff(np.sign(direct)))
    assert reversals == int(margin < 0)
    outcomes.append(reversals)
assert worst_error < 1e-5  # collocation error in the thickest films
assert 0 < sum(outcomes) < len(outcomes)

# Reversal thickness from the direct solution and from the mode condition
d_star = brentq(lambda t: emitted_direct(t, K, G, h, y), 1, 60)
d_formula = brentq(lambda t: emitted_formula(t, K, G, h, y[0]), 1, 60)
assert abs(d_star / d_formula - 1) < 1e-7
C_mode = gX / (K[1] * split)
needed_ratio = ((C_mode * h[1] - c2 * h[0])
                / (C_mode * h[1] + s2 * h[0]))
actual_ratio = (l2 * np.tanh(d_star / (2 * l2))
                / (l1 * np.tanh(d_star / (2 * l1))))
assert abs(actual_ratio / needed_ratio - 1) < 1e-7
d_other_y = brentq(lambda t: emitted_direct(t, K, G, h, [50.0, 0.0]), 1, 60)
assert abs(d_other_y / d_star - 1) < 1e-7

# Thin-film estimate, tested where the orbital source is very strong
h_strong = np.array([-1.0, 10000.0])
d_small = brentq(lambda t: emitted_direct(t, K, G, h_strong, y), 0.05, 2)
small_estimate = np.sqrt(-12 * K[1] * h_strong[0] / (gX * h_strong[1]))
assert abs(d_small / small_estimate - 1) < 5e-3
d_thin = np.sqrt(-12 * K[1] * h[0] / (gX * h[1]))

# Thick-film weight by separate sources
C = thick_weight(K, G)
C_direct = (emitted_direct(100, K, G, [0.0, 1.0], y)
            / emitted_direct(100, K, G, [1.0, 0.0], y))
assert abs(C_direct / C - 1) < 1e-6

# Emission and mean spin accumulation, both faces closed to orbital flow;
# under that condition there is no emission if relaxation conserves L+S
def integral(z, values):
    fit = np.polynomial.Chebyshev.fit(z, values, N, domain=[z[0], z[-1]])
    primitive = fit.integ()
    return primitive(z[-1]) - primitive(z[0])

for t in (3.0, 20.0):
    z, mu = solve_film(t, K, G, h, y)
    predicted = -(gS - gX ** 2 / gL) * integral(z, mu[0])
    assert abs(predicted / (y[0] * mu[0, -1]) - 1) < 1e-6
G_conserving = gX * np.array([[1.0, -1.0], [-1.0, 1.0]])
q_conserving = emitted_direct(10, K, G_conserving, h, y)
assert abs(q_conserving) < 1e-7 * np.max(np.abs(h))

# Orbital leakage into the magnet
y_crit = ((-gX * h[1] / h[0] - K[1] * (gL / K[1] + 1 / (l1 * l2)))
          / (1 / l1 + 1 / l2))
y_direct = brentq(lambda v: emitted_direct(100, K, G, h, [y[0], v]),
                  0, 10 * y_crit)
assert abs(y_direct / y_crit - 1) < 1e-5
d_leak = brentq(lambda t: emitted_direct(t, K, G, h, [y[0], 0.1 * y_crit]),
                1, 60)
sink = [emitted_direct(t, K, G, h, [y[0], 1e8])
        for t in np.geomspace(0.5, 80, 60)]
assert np.all(np.array(sink) < 0)

# Other coupling sign and uncertainty of the orbital source
G_flip = relaxation_matrix(K, lam_S, lam_L, -1 / lam_X ** 2)
flipped = [emitted_direct(t, K, G_flip, h, y)
           for t in np.geomspace(0.5, 80, 60)]
assert np.all(np.array(flipped) < 0)
d_sources = [brentq(lambda t: emitted_direct(
    t, K, G, h * np.array([1.0, f]), y), 1, 80) for f in (0.8, 1.2)]

# Sizes of neglected effects for the example
z, mu_star = solve_film(d_star, K, G, h, y)
back_action = hall @ (mu_star[:, -1] - mu_star[:, 0]) / (sigma * field * d_star)
carriers = 5.5e28
k_F = (3 * np.pi ** 2 * carriers) ** (1 / 3)
free_path = hbar * k_F * sigma * 100 / (carriers * e ** 2) * 1e9
surface = 3 * free_path / (8 * d_star)
field_SI = field * 1e6
oxide_nm, oxide_kappa = 100.0, 1.4
heat_flux = sigma * 100 * field_SI ** 2 * d_star * 1e-9
heating = heat_flux * oxide_nm * 1e-9 / oxide_kappa

print("INPUTS (illustrative, not a particular metal)")
print(f"charge conductivity: {sigma:.0f} S/cm")
print(f"field: {field * 1e4:.0f} V/cm; sigma*E: {sigma * field / 100:.1f} MA/cm2")
print(f"spin, orbital Hall conductivity: {hall[0]:.0f}, {hall[1]:.0f} (hbar/e) S/cm")
print(f"K_S, K_L: {K[0]:.0f}, {K[1]:.0f} S/cm")
print(f"lambda_S, lambda_L, lambda_X: {lam_S:.1f}, {lam_L:.1f}, {lam_X:.1f} nm")
print(f"g_S, g_L, g_X: {gS:.2f}, {gL:.2f}, {gX:.2f} (S/cm)/nm2")
print(f"spin interface conductance y_S: {y[0] * 1e7:.2e} S/cm2")
print("HYBRID MODES AND REVERSAL")
print(f"short, long hybrid length: {l1:.4f}, {l2:.4f} nm")
print(f"spin weights c2, s2: {c2:.5f}, {s2:.5f}")
print(f"criterion left side: {-gX * h[1] / (K[1] * h[0]):.4f} 1/nm2")
print(f"criterion right side: {gL / K[1] + 1 / (l1 * l2):.4f} 1/nm2")
print(f"thick-film orbital weight C: {C:.4f}")
print(f"minimum |h_L/h_S| for reversal: {1 / C:.3f}")
print(f"mode ratio t2/t1 at reversal: {needed_ratio:.4f}")
print(f"reversal thickness: {d_star:.3f} nm = {d_star * 10:.2f} angstrom")
print(f"thin-film estimate of it: {d_thin:.3f} nm")
print(f"orbital accumulation at magnet at reversal: {mu_star[1, -1]:.4f} mV")
print("EMITTED SPIN CURRENT q_S (e/hbar units), MA/cm2")
print("d (nm) | spin source | orbital source | total")
for t in (2, 4, 6, 8, 10, 15, 20, 30):
    spin_part = emitted_formula(t, K, G, [h[0], 0], y[0]) / 100
    orbital_part = emitted_formula(t, K, G, [0, h[1]], y[0]) / 100
    print(f"{t:6d} | {spin_part:+.5f} | {orbital_part:+.5f} | "
          f"{spin_part + orbital_part:+.5f}")
q30 = emitted_direct(30, K, G, h, y)
print(f"spin-torque efficiency 2q_S/(sigma E) at 30 nm: {2 * q30 / (sigma * field):+.5f}")
print("LIMITS AND NEGLECTED EFFECTS")
print(f"critical orbital leakage y_c: {y_crit * 1e7:.3e} S/cm2")
print(f"y_c/y_S: {y_crit / y[0]:.4f}")
print(f"reversal thickness with leakage 0.1 y_c: {d_leak:.3f} nm")
print(f"perfect orbital sink, q_S at 30 nm: "
      f"{emitted_direct(30, K, G, h, [y[0], 1e8]) / 100:+.5f} MA/cm2")
print(f"opposite coupling sign, q_S at 30 nm: "
      f"{emitted_direct(30, K, G_flip, h, y) / 100:+.5f} MA/cm2")
print(f"reversal thickness, orbital source -20%, +20%: "
      f"{d_sources[0]:.3f}, {d_sources[1]:.3f} nm")
print(f"inverse-Hall change of charge current at reversal: {100 * back_action:.2f} %")
print(f"assumed carrier density: {carriers / 1e6:.2e} 1/cm3")
print(f"free-electron mean free path: {free_path:.3f} nm")
print(f"mean free path / short hybrid length: {free_path / l1:.3f}")
print(f"resistivity rise at reversal for diffuse surfaces: {100 * surface:.2f} %")
print(f"assumed oxide: {oxide_nm:.0f} nm, {oxide_kappa:.1f} W/(m K)")
print(f"steady temperature drop across oxide, without inverse-Hall current: {heating:.2f} K")
print("TESTS")
print(f"random films: {len(outcomes)}; with one reversal: {sum(outcomes)}")
print(f"largest scaled formula error: {worst_error:.1e}")
print("every check passed")
```

Printed output:

```
INPUTS (illustrative, not a particular metal)
charge conductivity: 5000 S/cm
field: 2000 V/cm; sigma*E: 10.0 MA/cm2
spin, orbital Hall conductivity: -100, 1000 (hbar/e) S/cm
K_S, K_L: 1250, 1250 S/cm
lambda_S, lambda_L, lambda_X: 2.0, 5.0, 6.0 nm
g_S, g_L, g_X: 312.50, 50.00, 34.72 (S/cm)/nm2
spin interface conductance y_S: 5.00e+10 S/cm2
HYBRID MODES AND REVERSAL
short, long hybrid length: 1.9857, 5.2423 nm
spin weights c2, s2: 0.98337, 0.01663
criterion left side: 0.2778 1/nm2
criterion right side: 0.1361 1/nm2
thick-film orbital weight C: 0.2042
minimum |h_L/h_S| for reversal: 4.898
mode ratio t2/t1 at reversal: 1.7923
reversal thickness: 8.280 nm = 82.80 angstrom
thin-film estimate of it: 6.573 nm
orbital accumulation at magnet at reversal: 0.5449 mV
EMITTED SPIN CURRENT q_S (e/hbar units), MA/cm2
d (nm) | spin source | orbital source | total
     2 | -0.06074 | +0.00545 | -0.05530
     4 | -0.12659 | +0.04141 | -0.08518
     6 | -0.15666 | +0.10028 | -0.05638
     8 | -0.16875 | +0.16167 | -0.00708
    10 | -0.17368 | +0.21485 | +0.04116
    15 | -0.17712 | +0.30053 | +0.12342
    20 | -0.17782 | +0.33848 | +0.16067
    30 | -0.17811 | +0.35991 | +0.18179
spin-torque efficiency 2q_S/(sigma E) at 30 nm: +0.03636
LIMITS AND NEGLECTED EFFECTS
critical orbital leakage y_c: 2.551e+09 S/cm2
y_c/y_S: 0.0510
reversal thickness with leakage 0.1 y_c: 9.375 nm
perfect orbital sink, q_S at 30 nm: -0.17931 MA/cm2
opposite coupling sign, q_S at 30 nm: -0.53802 MA/cm2
reversal thickness, orbital source -20%, +20%: 10.104, 7.197 nm
inverse-Hall change of charge current at reversal: 13.16 %
assumed carrier density: 5.50e+22 1/cm3
free-electron mean free path: 0.439 nm
mean free path / short hybrid length: 0.221
resistivity rise at reversal for diffuse surfaces: 1.99 %
assumed oxide: 100 nm, 1.4 W/(m K)
steady temperature drop across oxide, without inverse-Hall current: 11.83 K
TESTS
random films: 40; with one reversal: 14
largest scaled formula error: 9.5e-12
every check passed
```
